Density of final states and continuum normalisation: a level decaying into a Dirac cone

Model and conventions

As a model of a graphene sheet I take one cone of massless Dirac electrons in the plane,

H = −iħv σ·∇,   (1)

where v is a constant speed and σ = (σx, σy) are Pauli matrices acting on two-component spinors. Every count refers to one spin and one cone, and the final states are empty. I write the position as x, with r = |x|, and the wave vector as kn, with k ≥ 0 and n = (cos θ, sin θ). The eigenfunctions of H are χ_s(θ) exp(ikn·x), with

χ_s(θ) = (1, s exp(iθ))/√2,   E = sħvk,   s = ±1.

A discrete state |i⟩, of unit norm and orthogonal to the continuum, has the energy E_i = ħvk_i > 0. It is coupled to the cone by V = |u⟩⟨i| + |i⟩⟨u|, so that V|i⟩ = |u⟩. The spinor u(x) is smooth, falls off faster than any power of r, and is fixed independently of any box. I define

M_s(k,θ) = χ_s†(θ) ∫ exp(−ikn·x) u(x) d²x   (2)

and abbreviate M(θ) = M₊(k_i,θ). I want the density of final states and the rate W at which |i⟩ empties, to second order in V.

Route 1: counting states in a box

The counting can be done in d dimensions. In a periodic box of side L each allowed wave vector occupies a cell (2π/L)^d. Take an isotropic branch E(k) with group velocity v_g = (1/ħ) dE/dk > 0. The shell element k^(d−1) dk dΩ has the energy width dE = ħv_g dk, so the number of states per unit energy in dΩ is

ρ(E) dΩ = (L/2π)^d k^(d−1) dΩ/(ħv_g).   (3)

Here dΩ is a solid angle for d = 3 and equals dθ for d = 2; for d = 1 the integral over Ω is a sum over two directions. I write ρ_tot for the total over directions and A = L² for the area.

For a parabolic band, E = ħ²k²/(2m) and v_g = ħk/m, which gives

d = 3:   ρ dΩ = L³ m k dΩ/((2π)³ħ²),
d = 2:   ρ_tot = A m/(2πħ²),
d = 1:   ρ = L m/(2πħ²k) per direction.   (4)

For the upper cone v_g = v, and

ρ dθ = A k dθ/((2π)²ħv),   ρ_tot = A E/(2πħ²v²).   (5)

This is the two-dimensional entry of (4) with m replaced by ħk/v = E/v². The lower cone has the same density with |E| in place of E.

Now I switch V on at t = 0, with the system in |i⟩. The final states of unit norm are χ_s exp(ikn·x)/√A. In a box large enough to contain the coupling, their matrix elements are V_fi = M_s/√A. With Δ = E_f − E_i, first-order perturbation theory gives the amplitude

c_f(t) = (V_fi/iħ) ∫₀ᵗ exp(iΔt′/ħ) dt′ = V_fi [1 − exp(iΔt/ħ)]/Δ,

and the probability of having left |i⟩ is

P(t) = Σ_f |V_fi|² 4 sin²(Δt/2ħ)/Δ².   (6)

I let A → ∞ at fixed t, so that the sum becomes ∫dE ∫dθ ρ. The factor A in ρ cancels the factor 1/A in |V_fi|², and their product leaves

S(E) = ∫ρ |V_fi|² dθ = [k/((2π)²ħv)] ∫|M_s(k,θ)|² dθ,

with k = |E|/(ħv) and s the sign of E. Substituting y = Δt/(2ħ),

P(t) = (2t/ħ) ∫ S(E_i + 2ħy/t) (sin²y/y²) dy,   (7)

where y runs over the real line. The premises on u make S bounded and continuous. By dominated convergence the integral tends to S(E_i) ∫(sin²y/y²) dy = πS(E_i) at large t. Hence P/t tends to

W = (2π/ħ) S(E_i) = [k_i/(2πħ²v)] ∫|M(θ)|² dθ.   (8)

The area has gone. In d dimensions L^d cancels in the same way, because a plane wave of unit norm carries the factor L^(−d/2).

To change the normalisation, I note that S(E) = ⟨u|δ(E − H)|u⟩. Let a complete set of continuum eigenstates obey ⟨α|α′⟩ = N(α) δ(α − α′). The identity on the continuum is then ∫dα |α⟩⟨α|/N(α), and

W = (2π/ħ) ∫dα |⟨α|V|i⟩|² δ(E_α − E_i)/N(α).   (9)

Multiplying |α⟩ by any nonzero number b(α) multiplies both the squared matrix element and N by |b|². The rate is unchanged. The density of states is the weight dα/(N dE), and it belongs to the same choice of normalisation as the matrix element.

I can choose that weight to be one. Start from plane waves |k,n⟩ with the prefactor (2π)^(−d/2), whose overlap is a d-dimensional delta function of the wave vector. In polar variables this overlap is

δ(k − k′) δ(Ω − Ω′)/k^(d−1) = [ħv_g/k^(d−1)] δ(E − E′) δ(Ω − Ω′).

The energy-normalised states and the rate are therefore

|E,Ω⟩ = [k^(d−1)/(ħv_g)]^(1/2) |k,n⟩,
W = (2π/ħ) ∫dΩ |⟨E_i,Ω|V|i⟩|².   (10)

For a parabolic band in one dimension the prefactor is (m/(ħ²k))^(1/2), and each direction contributes (2π/ħ)|⟨E_i|V|i⟩|². For the upper cone the prefactor is (k/(ħv))^(1/2).

Route 2: the current of an outgoing wave

Here I work in the infinite plane and find the rate before introducing any final states. I switch the coupling on as exp(ηt) from t = −∞, with η > 0, and keep the amplitude of |i⟩ at its unperturbed value exp(−iE_i t/ħ). The continuum part of the state is then ψ(x) exp(−iE_i t/ħ + ηt), and the Schrödinger equation becomes

(E_i + iħη − H) ψ = u.   (11)

In the limit η → 0⁺, multiplying by ψ† and taking the imaginary part gives

∇·j = (2/ħ) Im(ψ†u),   j = v ψ†σψ.

The equation for the amplitude of |i⟩ says that its probability changes at the rate (2/ħ) Im⟨u|ψ⟩, which is minus the integral of this source term. By the divergence theorem, W is the flux of j through a large circle.

To solve (11) I drop the index i on E and k and use (σ·∇)² = ∇², so that

(E − H)(E + H) = ħ²v² (∇² + k²).

Setting ψ = (E + H)w leaves the Helmholtz equation ħ²v²(∇² + k²)w = u for each component. For η > 0, k has a positive imaginary part. The Green function of ∇² + k² that decays at infinity is then −(i/4)H₀⁽¹⁾(kr), with H₀⁽¹⁾ the Hankel function of the first kind, and it becomes an outgoing wave as η → 0⁺. Thus

ψ(x) = ∫G(x − x′) u(x′) d²x′,
G(x) = −[i/(4ħ²v²)] (E + H) H₀⁽¹⁾(kr).   (12)

Far away in the direction n, I use |x − x′| → r − n·x′ and H₀⁽¹⁾(z) → (2/(πz))^(1/2) exp(iz − iπ/4). The integral over x′ becomes the Fourier transform of u at kn. To leading order in 1/r the operator −i∇ acts as kn, so

E + H → E(1 + σ·n) = 2E χ₊χ₊†.

This projector turns the Fourier transform into the amplitude M of (2):

ψ → −[ik/(2ħv)] (2/(πkr))^(1/2) exp(ikr − iπ/4) M(θ) χ₊(θ).

Since χ₊†(σ·n)χ₊ = 1, the radial current is v|ψ|² = k|M|²/(2πħ²vr). Multiplying by the arc r dθ and integrating,

W = [k_i/(2πħ²v)] ∫|M(θ)|² dθ.   (13)

This equals (8). No continuum state has been normalised in obtaining it, so it cannot depend on such a choice.

The density of states follows from the same G. By the spectral theorem, the density per unit area is −(1/π) Im tr G in the limit r → 0. The term H in (12) is traceless, and the real part of H₀⁽¹⁾ is the Bessel function J₀, with J₀(0) = 1. Therefore

ρ_tot/A = (1/π) · 2E/(4ħ²v²) = E/(2πħ²v²),

which is (5). For a parabolic band E − H is replaced by (ħ²/2m)(∇² + k²). Its outgoing Green function is 2m/ħ² times −exp(ikr)/(4πr), −(i/4)H₀⁽¹⁾(kr) or −i exp(ikr)/(2k) for d = 3, 2 or 1. The limit of −(1/π) Im G is then mk/(2π²ħ²), m/(2πħ²) or m/(πħ²k). These are the densities (4), totalled over directions and divided by L^d.

To reach the energy-normalised form by this route, I use the regular solutions of HΦ = EΦ in polar coordinates (r, φ), with l an integer:

Φ_l = (J_l(kr) exp(ilφ), i J_(l+1)(kr) exp(i(l+1)φ)).

Different l are orthogonal by the angular integral. For equal l and wave numbers k and k′, the Bessel recurrences make the radial integrand a total derivative. The overlap inside a radius R is

2πR [J_(l+1)(kR) J_l(k′R) − J_l(kR) J_(l+1)(k′R)]/(k − k′).

With the large-argument forms of the Bessel functions this becomes 4 sin((k − k′)R)/[(kk′)^(1/2)(k − k′)]. As R → ∞ it tends to (4π/k) δ(k − k′) = (4πħv/k) δ(E − E′). The energy-normalised partial waves are thus

|E,l⟩ = [k/(4πħv)]^(1/2) |Φ_l⟩.   (14)

The Jacobi–Anger expansion, applied to each component, gives

χ₊(θ) exp(ikn·x) = (1/√2) Σ_l i^l exp(−ilθ) Φ_l(x).

I insert this in (2), and Parseval's theorem gives ∫|M|² dθ = π Σ_l |⟨Φ_l|u⟩|². Then (13) and (14) yield

W = [k_i/(2ħ²v)] Σ_l |⟨Φ_l|u⟩|² = (2π/ħ) Σ_l |⟨E_i,l|V|i⟩|².   (15)

This is (10) with the channels labelled by l instead of direction.

One coupling by both routes

I choose u = (g f(r), 0), where g is an energy and f = exp(−r²/2a²)/(a√π) has unit norm. The Fourier transform of f is 2a√π exp(−k²a²/2). In route 1 this gives, on either cone,

|V_fi|² = 2πa²g² exp(−k²a²)/A.

In route 2 the angular integral removes every l except 0, and ⟨Φ₀|u⟩ = 2ag√π exp(−k²a²/2). Equations (8) and (15) both give

W = [2πg²a²k_i/(ħ²v)] exp(−k_i²a²).   (16)

For numbers I assume the model parameters v = 10⁶ m/s, E_i = 0.2 eV, a = 2 nm and g = 2 meV. Then k_i = 0.304 nm⁻¹, ρ_tot/A = 0.0735 eV⁻¹ nm⁻² and W = 4.87 × 10¹⁰ s⁻¹. At the energy E_i, two boxes give

L = 60 nm:   ρ_tot = 0.264 meV⁻¹,   |V_fi|² = 0.0193 meV²,
L = 90 nm:   ρ_tot = 0.595 meV⁻¹,   |V_fi|² = 0.00858 meV².

The product is 0.00511 meV in both.

I also sum (6) directly over the discrete states of both cones at t = 40 fs. The smaller box gives P = 0.001803, the larger gives 0.001803, and the integral (7) gives 0.001803. At this finite time Wt = 0.001949 is somewhat larger. The slope [P(2t) − P(t)]/t from (7) is 4.87 × 10¹⁰ s⁻¹, within one percent of (16).

What each route assumes

Both routes treat the amplitude of |i⟩ as undepleted, so both give W to second order in V. Both take |i⟩ to have unit norm and u to be independent of the size of the system. If the initial state were instead a box plane wave scattered by a localised potential, |V_fi|² would scale as 1/A² and W as 1/A. The quantity independent of area would then be W divided by the incident flux v/A.

Route 1 assumes periodic boundaries, a complete set of eigenstates, a sudden switch-on, and an S that is bounded and continuous at E_i. It also assumes an order of limits: A → ∞ first, then large t. In a fixed box with no level at E_i, the sum (6) is bounded by 4Σ_f |V_fi|²/Δ², so the opposite order would give P/t → 0.

The time in route 1 must be long enough for S to vary little over the width ħ/t in (7), and short enough that Wt ≪ 1. In the example the energy scales of S are E_i and ħv/a, so the window is ħ/E_i, a/v ≪ t ≪ 1/W. These three times are 3.29 fs, 2 fs and 20.5 ps.

Route 2 assumes a slow switch-on, which selects the outgoing wave, and conservation of probability, which equates the loss from |i⟩ with the flux. It needs the free equation (1) to hold out to infinity, a source that falls off fast enough for the far-field expansion, and k_i ≠ 0, so that kr can be made large. Its order of limits is η → 0⁺ first, then r → ∞; at fixed η the Green function decays exponentially, so ψ, like u, falls off faster than any power of r and the flux at infinity is zero. The rate (13) uses no box and no sum over final states. The spectral theorem enters afterwards to give the density of states, and the delta normalisation (14) enters to put the flux in the form (15).